# Maxwell-Wagner Charging and Threshold Drift in a Two-Layer Gate Dielectric

## 1. What goes wrong without the result

A normally-off transistor must keep its threshold voltage $V_T$ safely positive. Suppose its gate dielectric has two layers and the designer finds their fields from the capacitances alone. That division is right just after the gate is switched on. If the layers leak, it need not last: at long times the same current must pass through both, so their resistances set the fields. When the two divisions differ, charge collects at the inner interface during the change from one to the other, and the threshold moves with it. A threshold measured soon after switching can then differ from the one the device has later.

We need the time constant of this change, the final interface charge, and the size and sign of the threshold shift.

## 2. Model and conventions

Layer 1 touches the channel and layer 2 touches the gate. Layer $i$ has thickness $d_i$, permittivity $\varepsilon_i$ and conductivity $\sigma_i$, all constant. Fields $E_i$ and current densities $J_i$ are positive from gate to channel. Conduction is ohmic, $J_i=\sigma_iE_i$, and diffusion within the dielectric is neglected.

The stack is uncharged until a voltage $V>0$ is applied across it at $t=0$ and held. This $V$ is the drop across the two layers, not the full gate bias. The gate and a populated channel supply whatever current the layers carry, and the interface can hold the charge that arrives.

**Why only the interface charges.** Inside a uniform layer, Gauss's law reads $\rho=\varepsilon_i\,\partial E/\partial x$, where $\rho$ is the charge density. Continuity then gives

$$\frac{\partial\rho}{\partial t}=-\frac{\partial J}{\partial x}=-\sigma_i\frac{\partial E}{\partial x}=-\frac{\sigma_i}{\varepsilon_i}\,\rho .$$

A density that starts at zero stays at zero, so each field is uniform within its layer. At the interface the material constants jump and this argument does not apply. A sheet charge $Q$ per unit area can form there.

## 3. Fields for a given interface charge

The voltage condition and Gauss's law at the interface are

$$E_1d_1+E_2d_2=V,\qquad \varepsilon_1E_1-\varepsilon_2E_2=Q. \tag{1}$$

The sign in the second equation follows from the direction chosen: the field enters the interface from layer 2 and leaves into layer 1. Put $E_2=(V-E_1d_1)/d_2$ into it and multiply by $d_2$:

$$\varepsilon_1d_2E_1-\varepsilon_2V+\varepsilon_2d_1E_1=Qd_2 .$$

With $D=\varepsilon_1d_2+\varepsilon_2d_1$ this gives $E_1$, and the voltage condition then gives $E_2$:

$$E_1=\frac{\varepsilon_2V+d_2Q}{D},\qquad E_2=\frac{\varepsilon_1V-d_1Q}{D}. \tag{2}$$

Positive interface charge strengthens the field on the channel side and weakens it on the gate side.

## 4. The charging law

Current enters the interface through layer 2 and leaves through layer 1. Hence, using (2),

$$\frac{dQ}{dt}=\sigma_2E_2-\sigma_1E_1
=\frac{(\sigma_2\varepsilon_1-\sigma_1\varepsilon_2)V-(\sigma_2d_1+\sigma_1d_2)Q}{D}.$$

Define $S=\sigma_1d_2+\sigma_2d_1$. The equation becomes

$$\frac{dQ}{dt}=\frac{Q_\infty-Q}{\tau},\qquad
\tau=\frac{D}{S}=\frac{\varepsilon_1d_2+\varepsilon_2d_1}{\sigma_1d_2+\sigma_2d_1}, \tag{3}$$

$$Q_\infty=V\,\frac{\sigma_2\varepsilon_1-\sigma_1\varepsilon_2}{\sigma_1d_2+\sigma_2d_1}. \tag{4}$$

The difference $Q_\infty-Q$ decays as $e^{-t/\tau}$. Since $Q(0)=0$,

$$Q(t)=Q_\infty\left(1-e^{-t/\tau}\right). \tag{5}$$

**Circuit form.** Let $C_i=\varepsilon_i/d_i$ and $G_i=\sigma_i/d_i$ be the capacitance and conductance per area. Dividing numerators and denominators by $d_1d_2$ gives

$$\tau=\frac{C_1+C_2}{G_1+G_2},\qquad Q_\infty=V\,\frac{G_2C_1-G_1C_2}{G_1+G_2}. \tag{6}$$

The capacitances add although the layers are in series. The voltages of both outer electrodes are fixed, so a change in the interface potential charges both capacitors at once.

With $\tau_i=\varepsilon_i/\sigma_i=C_i/G_i$, the first formula is also $\tau=(G_1\tau_1+G_2\tau_2)/(G_1+G_2)$. The charging time is an average of the two relaxation times, weighted by conductance, and lies between them.

**Steady state.** Setting $\sigma_1E_1=\sigma_2E_2=J_\infty$ in the voltage condition gives $J_\infty=V\sigma_1\sigma_2/S$. Gauss's law then yields

$$Q_\infty=\varepsilon_1\frac{J_\infty}{\sigma_1}-\varepsilon_2\frac{J_\infty}{\sigma_2}=J_\infty(\tau_1-\tau_2). \tag{7}$$

No charge collects when the relaxation times are equal, because the capacitive and resistive field divisions then coincide. Equal conductivities do not suffice if the permittivities differ.

**A test without the sheet-charge assumption.** Poisson's equation and continuity were solved on 39 interior nodes, each free to charge. Three stacks were used at 1 V: the example of Section 7; the same stack with conductivities $2\times10^{-14}$ S/cm on the channel side and $3\times10^{-15}$ S/cm on the gate side; and a stack with equal relaxation times. At $0$, $0.3\tau$, $\tau$ and $4\tau$, the interface charge agreed with (5), and the other nodes stayed neutral, to within $10^{-7}$ of $\varepsilon_1V/d_1$.

## 5. From interface charge to threshold shift

Define threshold as the gate voltage that produces a chosen small channel density. Read it in a time much shorter than both $\tau$ and $\tau_2$, so that $Q$ barely changes during the reading. The second condition is needed because fixed channel charge means fixed $E_1$, and $Q$ then relaxes with $\tau_2$ instead of $\tau$. The gate voltage is

$$V_G=\Phi+\psi_s+E_1d_1+E_2d_2,$$

where $\Phi$ is a constant set by the contact materials and $\psi_s$ is the potential drop in the semiconductor. The chosen density fixes $\psi_s$. It also fixes $\varepsilon_1E_1$, provided that any charge at the boundary between semiconductor and dielectric is unchanged. Only $E_2=(\varepsilon_1E_1-Q)/\varepsilon_2$ depends on $Q$, so

$$\Delta V_T=-\frac{Qd_2}{\varepsilon_2}=-\frac{Q}{C_2}. \tag{8}$$

The capacitance here is that of the gate-side layer alone. The charging time contains $C_1+C_2$ because it refers to fixed electrode voltages; the threshold reading refers to fixed channel charge.

Equation (8) needs no particular relation between channel density and potential. As a test, a two-dimensional electron channel was solved together with the stack of Section 7, with and without its final interface charge. At channel densities of $10^{11}$ and $3\times10^{12}\ \mathrm{cm^{-2}}$ the computed shift agreed with (8) to within 1 µV.

**The final shift.** Insert (4) into (8):

$$\Delta V_{T,\infty}=V\,\frac{d_2(\sigma_1\varepsilon_2-\sigma_2\varepsilon_1)}{\varepsilon_2S}.$$

To simplify this, add and subtract $\sigma_2\varepsilon_2d_1$ in the numerator:

$$d_2\sigma_1\varepsilon_2-d_2\sigma_2\varepsilon_1
=\varepsilon_2(\sigma_1d_2+\sigma_2d_1)-\sigma_2(\varepsilon_1d_2+\varepsilon_2d_1)
=\varepsilon_2S-\sigma_2D .$$

Therefore

$$\Delta V_{T,\infty}=V\left(1-\frac{\sigma_2D}{\varepsilon_2S}\right)=V\left(1-\frac{\tau}{\tau_2}\right). \tag{9}$$

The ratio $\tau/\tau_2$ has a direct meaning. The channel-side field starts at $E_1(0)=\varepsilon_2V/D$ and ends at $E_1(\infty)=\sigma_2V/S$, and the quotient of the second to the first is $\tau/\tau_2$. A threshold that falls thus goes with a channel-side field that grows under constant stress.

**Sign.** For $V>0$ electrons drift from channel to gate. If $\tau_2<\tau_1$, layer 2 at first removes electrons from the interface faster than layer 1 delivers them. The interface becomes positive and the threshold falls, which erodes the normally-off margin. If $\tau_2>\tau_1$, electrons accumulate and the threshold rises.

**Two limits.** If layer 1 blocks, $G_1\to0$, then (6) and (8) give

$$\tau\to\frac{C_1+C_2}{G_2},\qquad Q_\infty\to C_1V,\qquad \Delta V_{T,\infty}\to-\frac{C_1}{C_2}V .$$

The whole voltage ends up across layer 1. If layer 2 blocks, $G_2\to0$, then

$$\tau\to\frac{C_1+C_2}{G_1},\qquad Q_\infty\to-C_2V,\qquad \Delta V_{T,\infty}\to V .$$

Now the channel-side field tends to zero and the channel empties, so the assumption of a populated channel fails as this limit is approached. Because $Q_\infty/V$ in (6) is a weighted average of $C_1$ and $-C_2$, the final shift in this model lies between these two limits.

## 6. Recovery and gate current

**Recovery.** If the stack voltage is set to zero, (3) becomes $dQ/dt=-Q/\tau$. In ohmic layers the charge decays with the same time constant; field-dependent conduction can make recovery far slower (Section 8). Recovery again requires a populated channel. For $Q>0$, equation (2) gives $E_1=d_2Q/D>0$, which attracts electrons and is consistent with that requirement. For $Q<0$ the channel-side field reverses and tends to empty the channel, so the simple recovery law cannot be relied on. Zero stack voltage is also not the same as zero gate bias.

**Gate current.** The total current density, conduction plus displacement, is the same in both layers. After the brief surge that charges the capacitors at $t=0$, evaluate it in layer 1:

$$J=\sigma_1E_1+\varepsilon_1\frac{dE_1}{dt}.$$

Equations (2) and (5) give $E_1=E_1(\infty)-(d_2Q_\infty/D)e^{-t/\tau}$. Differentiating the exponential produces a factor $-1/\tau$, so

$$J=J_\infty-\left(\sigma_1-\frac{\varepsilon_1}{\tau}\right)\frac{d_2Q_\infty}{D}\,e^{-t/\tau}.$$

With $1/\tau=S/D$, the bracket is

$$\sigma_1-\frac{\varepsilon_1S}{D}
=\frac{\sigma_1\varepsilon_1d_2+\sigma_1\varepsilon_2d_1-\varepsilon_1\sigma_1d_2-\varepsilon_1\sigma_2d_1}{D}
=-\frac{d_1(\sigma_2\varepsilon_1-\sigma_1\varepsilon_2)}{D}
=-\frac{d_1SQ_\infty}{VD}.$$

The two minus signs cancel, and $S/D=1/\tau$ leaves

$$J(t)=J_\infty+\frac{d_1d_2Q_\infty^2}{VD\tau}\,e^{-t/\tau}. \tag{10}$$

The added term contains $Q_\infty^2$. In ohmic layers the gate current therefore falls whether the threshold drifts up or down. The decaying term by itself reveals $\tau$, but not the sign of the drift. With field-dependent conduction the current need not fall: in the Poole-Frenkel estimate of Section 8, with the same material constants but 1.5 V across the stack, it ends about 1 % above its starting value.

## 7. Worked example: Al2O3 and HfO2 on GaN

Take a recessed-gate GaN transistor with 15 nm of Al2O3 on the channel and 10 nm of HfO2 under the gate, at 300 K with 1 V across the stack. Rough relative permittivities are 9 and 18. The conductivities, $10^{-15}$ and $10^{-14}$ S/cm, are rough assumptions.

The capacitances are $C_1=0.531$ and $C_2=1.594\ \mathrm{\mu F/cm^2}$. The conductances are

$$G_1=\frac{10^{-15}}{1.5\times10^{-6}}=6.67\times10^{-10}\ \mathrm{S/cm^2},\qquad
G_2=\frac{10^{-14}}{10^{-6}}=1.00\times10^{-8}\ \mathrm{S/cm^2}.$$

From (6),

$$\tau=\frac{2.125\times10^{-6}}{1.067\times10^{-8}}\ \mathrm{s}=199\ \mathrm{s}=3.3\ \mathrm{min}.$$

This lies between the layers' own relaxation times, 797 s for Al2O3 and 159 s for HfO2. It is nearer the latter because HfO2 has 15 times the conductance. The charge is

$$Q_\infty=\frac{(1.00\times10^{-8})(0.531)-(6.67\times10^{-10})(1.594)}{1.067\times10^{-8}}\ \mathrm{\mu C/cm^2}=0.398\ \mathrm{\mu C/cm^2},$$

or $2.5\times10^{12}$ elementary charges per cm². The threshold shift is

$$\Delta V_{T,\infty}=-\frac{0.398}{1.594}\ \mathrm{V}=-0.25\ \mathrm{V}=-250\ \mathrm{mV}.$$

The Al2O3 field rises from 0.50 to 0.625 MV/cm, a factor of 1.25, as (9) requires. The HfO2 field falls from 0.25 to 0.0625 MV/cm. A drift of 0.1 V is reached after

$$t=-\tau\ln\left(1-\frac{0.1}{0.25}\right)=199\times0.511\ \mathrm{s}=102\ \mathrm{s}.$$

Meanwhile the gate current falls from $1.0\times10^{-9}$ just after the step towards $6.3\times10^{-10}\ \mathrm{A/cm^2}$.

The interface must be able to hold this charge. If it could hold only $10^{12}$ charges per cm², the shift could not exceed $0.25/2.49=0.10$ V.

## 8. How far the neglected effects move the numbers

**Field-dependent conduction.** Consider first hopping, with $J_i=\sigma_i\sinh(bE_i)/b$, $b=qa/(2k_BT)$ and hop length $a=1$ nm. The chosen conductivities are then the low-field values. The final shift becomes $-0.23$ V, and 63 % of the final charge is reached in 185 s.

Poole-Frenkel conduction changes the answer much more. Here the field lowers the barrier for escape from a trap, and the conductivity grows as $\exp(\beta\sqrt{E}/k_BT)$, with $\beta$ set by the optical permittivity (rough relative values 3 for Al2O3 and 4 for HfO2). With the conductivities matched to the chosen values at the starting fields, the shift is only $-0.073$ V and 63 % of the charge is reached in 68 s. The ohmic formula then overstates the drift by a factor of 3.4.

The reason follows from the current balance. As positive charge builds up, $E_2$ falls and $E_1$ rises. Layer 2 becomes less conducting and layer 1 more so, and the currents balance at a smaller charge.

Recovery is slowed greatly. At zero stack voltage only the weak fields of the interface charge remain, and in the same Poole-Frenkel estimate 63 % of the charge takes about 6.5 hours to leave. This figure extends the simple exponential law to weak fields, where its form matters most: the three-dimensional version of the law, matched at the same starting fields, gives about 2.5 hours, while it moves the charging results only to $-0.080$ V and 73 s. The scale of hours is the result, not the digits.

**Channel capacitance.** At constant gate bias the semiconductor takes part of the voltage. A constant channel capacitance $C_\mathrm{ch}$ adds a drop $\varepsilon_1E_1/C_\mathrm{ch}$, which acts in the voltage condition like extra layer-1 thickness $\varepsilon_1/C_\mathrm{ch}$. The estimate $C_\mathrm{ch}=3.1\ \mathrm{\mu F/cm^2}$, which treats the channel electrons as degenerate, gives 2.6 nm. Allowing for their thermal spread at 300 K would make this 2.8 to 2.9 nm and change the shift below by only 2 to 4 mV. If 1 V is shared by stack and channel, $\tau=194$ s and the shift is $-0.215$ V. If instead 1 V lies across the stack at the start, the total is $1+0.05\times2.6=1.13$ V, and the shift scales to $-0.24$ V.

**Position of the charge.** If the same charge is centred 1 nm inside the Al2O3, the voltage drop across that nanometre adds to (8). The shift grows in size from 0.25 to 0.30 V.

**Diffusion.** In the final state only 62.5 mV lies across the HfO2, about $2.4\,k_BT/q$ at 300 K. If the density of mobile carriers varies appreciably across that layer, diffusion currents are then not small beside the drift current. Their effect on the final charge is not estimated here.

**Temperature.** Let both conductivities be thermally activated with an assumed energy of 0.3 eV. At 423 K, $\tau$ drops to 6.8 s while the final shift stays at $-0.25$ V: a common factor in both conductivities cancels in (4) but not in (3). If the HfO2 energy is 0.2 eV instead, $\tau=19$ s and the shift is $-0.11$ V. Matching the relaxation times at one temperature therefore removes the drift at another only if their ratio is unchanged.

**Tunnelling and breakdown.** For rough barriers of 2.0 eV (Al2O3) and 1.5 eV (HfO2), and a deliberately generous electron supply, the larger tunnelling estimate, that for HfO2, is about 0.2 % of the steady leakage current at the starting field (0.03 % at the final field) if the tunnelling mass is 0.15 electron masses. It is very sensitive to this mass: at 0.11 the estimate is comparable to the leakage (1.3 and 0.3 times it at the two fields), so tunnelling through HfO2 is not safely excluded. The peak fields are about 8 % and 6 % of rough breakdown fields of 8 and 4 MV/cm.

**Beside a real device.** The layer materials and thicknesses are plausible for a GaN gate stack, but 1 V across the stack is low: a strongly driven gate can put several volts there. The linear growth of the shift with $V$ should not be extrapolated to that regime, since ohmic conduction is the assumption most at risk; already at 1 V the Poole-Frenkel estimate cuts the shift to under a third. With the same material constants, that estimate changes sign near 1.8 V and gives about $+0.16$ V at 3 V, because the stronger field in Al2O3, helped by the lower optical permittivity assumed for it, raises its conductivity faster than that of HfO2. These values depend strongly on the rough optical permittivities: with 4 for both layers the sign changes near 2.3 V and the shift at 3 V is $+0.06$ V; with the two values exchanged it changes near 3.4 V. At several volts the ohmic formula may therefore predict even the direction of the drift wrongly. Leakage also depends strongly on how a film is made. Multiplying both conductivities by ten divides $\tau$ by ten and leaves the ohmic final shift unchanged. Traps elsewhere in the dielectric, with their own capture and release times, can add drift that is not a single exponential; that contribution is not estimated here.

The numerical output lists the main computed values of Sections 7 and 8.

## Calculated quantities

```
Stack voltage: 1 V
Temperature: 300 K
Al2O3 (channel side) thickness: 15 nm
Al2O3 (channel side) relative permittivity: 9
Al2O3 (channel side) conductivity: 1e-15 S/cm
Al2O3 (channel side) own relaxation time eps/s: 796.9 s
Al2O3 (channel side) capacitance: 0.5313 uF/cm2
HfO2 (gate side) thickness: 10 nm
HfO2 (gate side) relative permittivity: 18
HfO2 (gate side) conductivity: 1e-14 S/cm
HfO2 (gate side) own relaxation time eps/s: 159.4 s
HfO2 (gate side) capacitance: 1.594 uF/cm2
Charging time tau: 199.2 s
Charging time tau: 3.32 min
Steady interface charge: 0.3984 uC/cm2
Steady interface charge / e: 2.487e+12 cm^-2
Al2O3 field at start: 0.5 MV/cm
Al2O3 field in steady state: 0.625 MV/cm
HfO2 field at start: 0.25 MV/cm
HfO2 field in steady state: 0.0625 MV/cm
Final threshold shift: -0.25 V
Final threshold shift: -250 mV
Drift limit chosen: 0.1 V
Time to reach drift limit: 101.8 s
Gate current just after step: 1e-09 A/cm2
Steady gate current: 6.25e-10 A/cm2
Neglected effects, rough parameters:
Hopping (1 nm hops): final shift: -0.2309 V
Hopping: time to 63 % of final charge: 185.1 s
Poole-Frenkel: final shift: -0.07338 V
Poole-Frenkel: time to 63 % of final charge: 67.67 s
Channel capacitance: 3.07 uF/cm2
Channel capacitance as extra Al2O3: 2.595 nm
With channel capacitance: tau: 193.7 s
With channel capacitance: final shift: -0.2151 V
Charge centroid 1 nm into Al2O3: shift: -0.3 V
Hot operation temperature: 423 K
Hot, both activation energies 0.3 eV: tau: 6.821 s
Hot, both 0.3 eV: final shift: -0.25 V
Hot, HfO2 0.2 eV, Al2O3 0.3 eV: tau: 18.59 s
Hot, HfO2 0.2 eV, Al2O3 0.3 eV: shift: -0.1062 V
log10(tunnel/leakage current), Al2O3: -23.7
log10(tunnel/leakage current), HfO2: -2.8
Al2O3 peak field / rough breakdown 8 MV/cm: 0.078
HfO2 peak field / rough breakdown 4 MV/cm: 0.062
```
